Leading non-Condon correction to multiphonon capture between displaced oscillators

**1. Result**

A carrier is captured by a defect whose vibration is a harmonic oscillator of angular frequency ω. Capture displaces the oscillator and leaves ω unchanged. Let

y = a + a†

be the coordinate measured from the minimum of the initial state, in units of the zero-point spread σ = √(ħ/2Mω), where M is the moving mass. The electronic coupling is linear in this coordinate,

V(y) = V₀(1 + ηy), η real, (1)

so V₀ is the coupling at the initial minimum. With Huang-Rhys factor S and released energy pħω, the capture rate is

k = k_C (1 + ηy_c)², y_c = (S − p)/√S, (2)

where k_C is the Condon rate, computed with V₀ alone. The leading non-Condon correction is therefore

(k − k_C)/k_C ≈ 2ηy_c = 2η(S − p)/√S. (3)

The point y_c is where the two potential curves cross. The correction does not depend on temperature if V₀, η, S and p do not. Equation (2) holds for integer p and the line broadening assumed in Section 3, in second order in V, for one vibrational frequency and for a coupling that varies only along the relaxation coordinate. Section 5 removes the last restriction. Section 6 allows several frequencies, to first order in the coupling slopes.

**2. Hamiltonians and the crossing point**

The initial Hamiltonian is H_i = ħω(a†a + ½). Its potential energy is ½Mω²(σy)² = ħωy²/4. The final Hamiltonian is

H_f = H_i − ħω√S y + (S − p)ħω. (4)

To see what S and p mean, set b = a − √S. Then b†b = a†a − √S y + S, and (4) becomes

H_f = ħω(b†b + ½) − pħω.

The final levels are thus ħω(n + ½) − pħω. The final minimum lies at y = 2√S, an energy pħω below the initial one; for negative p it lies above. The relaxation energy after a vertical transition is Sħω.

The potentials cross where H_f − H_i vanishes, that is, where √S y = S − p. This is y_c in (2). The crossing lies above the initial minimum by

E_b = ħωy_c²/4 = ħω(S − p)²/(4S). (5)

**3. The rate from one matrix element**

Let |m⟩ be an initial vibrational state, |n_f⟩ a final one, and p_m the thermal weight of m. The golden rule gives

k = (2π/ħ) Σ_mn p_m |⟨n_f|V|m⟩|² δ(ħω(n − m − p)). (6)

A single undamped mode gives discrete lines. Each line is assumed here to be spread evenly over one spacing ħω, centred on its position, so that for integer p only the line n − m = p contributes and its delta function becomes 1/(ħω). Another line shape can change the absolute rate. If it lets lines with n − m ≠ p contribute, it also changes the correction factor, because by (8) below each line has its own factor. Long tails that reach the strong lines near n − m = S can change both greatly. With V = V₀ this gives

k_C = [2πV₀²/(ħ·ħω)] W_p, W_p = Σ_m p_m |⟨(m+p)_f|m⟩|², (7)

where m runs over values with m + p ≥ 0.

The linear term needs ⟨n_f|y|m⟩. Take the matrix element of H_f − H_i in two ways. Letting H_f act to the left and H_i to the right gives

⟨n_f|(H_f − H_i)|m⟩ = ħω(n − m − p)⟨n_f|m⟩.

Inserting (4) gives

⟨n_f|(H_f − H_i)|m⟩ = −ħω√S⟨n_f|y|m⟩ + (S − p)ħω⟨n_f|m⟩.

Equate the two and divide by ħω; p cancels:

⟨n_f|y|m⟩ = {[S − (n − m)]/√S} ⟨n_f|m⟩. (8)

Energy conservation sets n − m = p, and the factor in braces becomes y_c for every m. Hence

⟨n_f|V|m⟩ = V₀(1 + ηy_c)⟨n_f|m⟩.

The bracket leaves the thermal sum as a common factor, which proves (2). No classical treatment of the nuclei was used: the crossing coordinate appears because the energy gap between the two states is itself linear in y.

Expanding (2) gives 1 + 2ηy_c + (ηy_c)². Keeping the leading term requires |ηy_c| ≪ 1, which is stronger than |η| ≪ 1 when the crossing lies several zero-point spreads away.

Four consequences matter in use.

- For p < S the crossing lies on the side towards the final minimum, and a positive η raises the rate. At p = S there is no barrier and the correction vanishes. For p > S it changes sign.
- Writing V = V_c[1 + η′(y − y_c)], with V_c = V₀(1 + ηy_c), turns (2) into a Condon rate with coupling V_c. A coupling already computed at the crossing must not be corrected again.
- If V₀ = 0 but V = V₁y, the same matrix element gives k = [2πV₁²/(ħ·ħω)] y_c²W_p. An expansion relative to the Condon rate is then impossible.
- Emission uses the same matrix elements, weighted by the thermal populations of the final oscillator. Since n = m + p, these are p_m exp(−pħω/kT), with k the Boltzmann constant in the product kT. Emission therefore carries the same factor (1 + ηy_c)², and the ratio of the two rates is unchanged. Using V at the initial minimum for capture and at the final minimum for emission would break this balance.

**4. Line weights and a second derivation**

The Condon weight follows from the generating function

G(t) = Σ_q W_q e^(−iqωt).

The final states are |n_f⟩ = D|n⟩ with D = exp(√S P) and P = a† − a. Therefore G(t) = ⟨D(t)D†⟩, where D(t) = exp[√S P(t)], P(t) = a†e^(iωt) − a e^(−iωt), and the average is over the initial thermal state. For operators A and B linear in a and a†, a harmonic thermal average obeys

⟨e^A e^B⟩ = exp(½⟨A²⟩ + ½⟨B²⟩ + ⟨AB⟩).

With n̄ = 1/[exp(ħω/kT) − 1], ⟨a†a⟩ = n̄ and ⟨aa†⟩ = n̄ + 1,

⟨P²⟩ = ⟨P(t)²⟩ = −(2n̄ + 1),
⟨P(t)P⟩ = −n̄e^(iωt) − (n̄ + 1)e^(−iωt).

Setting A = √S P(t) and B = −√S P gives

G(t) = exp{−S(2n̄ + 1) + S(n̄ + 1)e^(−iωt) + Sn̄e^(iωt)}. (9)

Now use exp[(z/2)(u + 1/u)] = Σ_q I_q(z)u^q, where I_q is the modified Bessel function. The choice u = √((n̄+1)/n̄) e^(−iωt) and z = 2S√(n̄(n̄+1)) reproduces both exponentials in (9), so

W_p = e^(−S(2n̄+1)) [(n̄+1)/n̄]^(p/2) I_|p|(z). (10)

Since (n̄+1)/n̄ = exp(ħω/kT), a form that avoids overflow of the Bessel function at large z is

W_p = exp[z − S(2n̄+1) + pħω/(2kT)] · [e^(−z)I_|p|(z)],

with the last bracket taken from a scaled Bessel routine. At very low temperature the first factor can overflow while the bracket underflows; for p ≥ 0 the limit W_p = e^(−S)S^p/p! then serves instead.

The linear coupling can be treated in the same way. The full time function is ⟨V(t)D(t)D†V⟩. Its first-order part needs y once on the right and once on the left. Adding a third factor e^(λy) to the Gaussian average and differentiating at λ = 0 gives, on the right,

⟨D(t)D†y⟩ = √S[⟨P(t)y⟩ − ⟨Py⟩]G(t).

Here ⟨P(t)y⟩ = n̄e^(iωt) − (n̄+1)e^(−iωt) and ⟨Py⟩ = n̄ − (n̄+1) = −1. Thus

⟨D(t)D†y⟩ = f(t)G(t), f(t) = √S[1 − (n̄+1)e^(−iωt) + n̄e^(iωt)]. (11)

On the left the factor is √S[⟨y(t)P(t)⟩ − ⟨y(t)P⟩]. The first average is 1 and the second is (n̄+1)e^(−iωt) − n̄e^(iωt), so the result is again f(t). Reading off the coefficient of e^(−ipωt) in 2ηf(t)G(t), the first-order change of W_p is

δW_p = 2η√S[W_p − (n̄+1)W_(p−1) + n̄W_(p+1)]. (12)

Applying (i/ω)d/dt to both forms of G gives the recurrence

pW_p = S(n̄+1)W_(p−1) − Sn̄W_(p+1). (13)

The last two terms in (12) therefore add up to −(p/S)W_p, and

δW_p = 2η√S(1 − p/S)W_p = 2ηy_cW_p,

in agreement with (3). Equation (12) is the form that survives when the modes have different frequencies.

**5. Coupling to motion off the relaxation path**

Let several modes share the frequency ω, with Huang-Rhys factors S_j and coupling V = V₀(1 + Σ_j η_jy_j). Put S = Σ_jS_j. The final Hamiltonian contains the coordinates linearly only in the combination

y_∥ = Σ_j √S_j y_j/√S.

Equal frequencies allow a rotation to y_∥ and coordinates perpendicular to it. The coupling slopes divide into

η_∥ = Σ_j η_j√S_j/√S, η_⊥² = Σ_jη_j² − η_∥².

Let y_⊥ be the perpendicular coordinate along the remaining slope. It is not displaced, so y_⊥ must change its quantum number by one. Emission of a quantum has the thermal factor n̄+1 and leaves p−1 quanta for the displaced mode; absorption has n̄ and leaves p+1. These final states differ from those reached without y_⊥, so no cross term arises:

k = [2πV₀²/(ħ·ħω)] {(1 + η_∥y_c)²W_p + η_⊥²[(n̄+1)W_(p−1) + n̄W_(p+1)]}. (14)

The leading correction is 2η_∥y_c. Perpendicular motion enters in second order.

**6. Different frequencies**

Let F(E) be the Condon line shape per unit energy at released energy E, so that k_C = (2πV₀²/ħ)F(E). The generating functions of independent modes multiply, and a slope in mode j brings in its own f_j(t). A factor e^(−iω_jt) shifts F(E) to F(E − ħω_j). Hence

δk = (2πV₀²/ħ) · 2Σ_j η_j√S_j[F(E) − (n̄_j+1)F(E−ħω_j) + n̄_jF(E+ħω_j)]. (15)

This is the general leading correction for displaced modes of unchanged frequencies. It need not equal the coupling change at one crossing point.

The crossing-point rule returns when kT is large against all quanta and the line is broad compared with each of them, which also requires 2ΛkT ≫ (ħω_j)², with Λ defined below. Expanding F to first order in ħω_j reduces the bracket to (2n̄_j+1)ħω_jF′ ≈ 2kT F′. Near its maximum F is then approximately a Gaussian of mean Λ = Σ_jS_jħω_j and variance 2ΛkT, so F′/F = (Λ − E)/(2ΛkT). The correction becomes

δk/k_C → 2Σ_jη_jy_j*, y_j* = √S_j(Λ − E)/Λ. (16)

The y_j* are the coordinates of the lowest crossing point. Minimizing Σħω_jy_j²/4 under Σħω_j√S_jy_j = Λ − E, with multiplier μ, gives y_j = 2μ√S_j; the constraint then fixes 2μ = (Λ − E)/Λ.

Take quanta of 1 and 2 in arbitrary energy units, S₁ = 6, S₂ = 4 and E = 4. Then Λ = 14 and y₁* = 1.750. Equation (15) gives an effective coordinate of 1.749 at kT = 30, but 1.366 at kT = 0.2. In the cold case the crossing-point rule overstates the leading correction from mode 1 by 28%, relative to (15).

**7. Worked example: an oxide hole trap**

The example is hole capture 1 nm from the Si/SiO₂ interface of a p-channel transistor under negative gate bias. The inputs are rough typical or round values: T = 398 K, ħω = 0.05 eV and S = 40. The released energy is −0.5 eV at zero field and rises by 0.1 eV per MV/cm at this depth, counting only the potential drop in the oxide. The coupling V₀ = 1 µeV is a chosen effective value, held fixed as the field changes.

The hole wave function decays into the oxide with constant κ. For a barrier of 4.5 eV and a tunnelling mass of 0.4 electron masses, κ = 6.87 nm⁻¹. Let positive y move the defect towards silicon. The coupling then varies as exp(κσy) ≈ 1 + κσy. With one silicon atom as the moving mass, σ = 0.00386 nm and

η = κσ = 0.0266.

The distance between the minima, 2√S σ, is 0.049 nm.

At 5 MV/cm the released energy is zero, so p = 0, y_c = √40 = 6.325 and E_b = 0.50 eV. The rate prefactor is 1.909×10⁵ s⁻¹ and W₀ = 4.853×10⁻⁸, hence

k_C = 1.9092×10⁵ × 4.8533×10⁻⁸ = 9.27×10⁻³ s⁻¹.

The leading correction is 2 × 0.02656 × 6.325 = 0.336, and the square term is 0.028. The corrected rate is 1.24×10⁻² s⁻¹ to leading order and 1.26×10⁻² s⁻¹ with the square. The capture time falls from 108 s to 79 s with the full factor.

The field moves the crossing and so changes the correction:

2 MV/cm: p = −6, k_C = 8.14×10⁻⁵ s⁻¹, 2ηy_c = 0.386
5 MV/cm: p = 0, k_C = 9.27×10⁻³ s⁻¹, 2ηy_c = 0.336
8 MV/cm: p = 6, k_C = 0.512 s⁻¹, 2ηy_c = 0.286

The ratio of the rates at 8 and 2 MV/cm drops from about 6290 to 5770 when the full factor is included. The non-Condon term slightly weakens the field acceleration because a larger released energy brings the crossing closer to the initial minimum.

The exponential coupling gives a factor of 1.400 at 5 MV/cm, against 1.364 for the linear one. Evaluation at the crossing accounts for nearly all of the difference: with u = ηy_c, exp(2u) = 1 + 2u + 2u² + …, whereas (1 + u)² has only u² in second order. The square in (2) is thus complete for a linear coupling, but supplies half of the second-order term of an exponential one in this estimate.

**8. Model and real devices**

The example is a rough model of an oxide trap under bias-temperature stress. Its slope η describes only the change of tunnelling distance. In a real defect the localized orbital also changes with the coordinate, which can alter η in size or sign. The highest field, 8 MV/cm, is 0.8 of a rough breakdown field of 10 MV/cm and stands for accelerated stress, not for ordinary operation. Capture times in real devices are widely spread, and the 108 s found here rests on the chosen V₀, since k_C varies as V₀². The assumption of equal frequencies also affects the rate strongly. If the final frequency is 10% lower, with the minima held fixed, the lower classical barrier raises the Boltzmann factor by 4.5; with the classical prefactor the rate rises about fivefold, and a quantum sum gives 4.5 to 4.9 depending on the line broadening. The leading correction moves much less, from 0.336 to 0.318.

Other sizes at 5 MV/cm show which inputs matter:

- Direction of motion: if the decay direction lies at 45° to the relaxation, the leading correction falls to 0.238. The perpendicular term adds only 0.0004.
- Tunnelling mass: 0.3 and 0.5 electron masses give 0.291 and 0.376.
- Field in the barrier: the lowered barrier at the trap reduces κ and gives 0.317 for the parabolic one-band κ used here. A 4.5 eV barrier lies near the middle of the oxide gap of about 9 eV, where a two-band dispersion makes κ nearly independent of energy. With the same κ at 4.5 eV it gives 0.334; with 0.4 taken as the band-edge mass the value is about 0.24. The force on the charged defect, with the energy gap at the initial minimum held fixed, gives 0.338.
- Field dependence of V₀: in a tunnelling estimate, the tilt of the barrier alone raises V₀² by a factor of 1.61 between 2 and 8 MV/cm for the parabolic κ, but only by about 1.07 for the two-band dispersion. Stronger confinement in the silicon also raises the hole amplitude at the interface, and the number of holes grows with the field. If the interface charge is all holes in one subband, each of these two effects multiplies the effective V₀² by roughly 4 over the same range. All three changes must be included when the field trend is fitted.
- Hole confinement: a stronger field also lifts the lowest hole subband further from the band edge at the interface, which can add several quanta to the released energy. The example leaves this out. Its rates and their field ratio therefore illustrate the non-Condon factor and do not predict the behaviour of a device.
- Hole energies: if the whole interface charge consists of holes in one spin-degenerate subband of mass 0.5, the zero-temperature Fermi energy, measured from the subband edge, is 0.052 eV, about 1.5kT. A hole with that extra energy changes the leading correction by −0.009, while one more released quantum doubles the rate. An average over hole energies is therefore needed for absolute rates.

The quantum Condon rate is 1.9 times the classical high-temperature rate, so the classical formula should not supply k_C here. The Landau-Zener parameter, about 3×10⁻¹⁰ at a thermal crossing speed, supports second order in V. At 300 K the Condon rate falls to 2.0×10⁻⁴ s⁻¹, with all other inputs fixed, while the relative correction stays the same.

**9. Checks for an implementation**

Diagonalizing (4) with S = 40 in 320 initial oscillator states gives final states without using displacement formulas. For the lowest 70 levels on each side, identity (8) held within 10⁻¹⁴. Explicit thermal sums at 300 and 398 K, for the three fields above, reproduced (10) and the factor in (2) within a relative error of 2×10⁻¹⁴.

A two-mode test used S₁ = 1.5, S₂ = 0.8, η₁ = 0.12, η₂ = −0.20, a first quantum of 0.9kT and released energies from −2 to 5 first quanta. Direct sums agreed with (14) for equal frequencies, and with (15) for a second quantum twice the first, within 2×10⁻¹⁵ relative to the full and the Condon line weight, respectively. The remaining values are in the numerical output.

Computed values

```
T = 398 K, kT = 0.03430 eV, quantum = 0.050 eV
S = 40, relaxation energy = 2.00 eV, nbar = 0.3033
V0 = 1.0e-06 eV, trap depth = 1.0 nm
energy released at zero field = -0.50 eV
moving mass = 28 u, zero-point spread = 0.00386 nm
shift of minimum = 0.0489 nm
hole barrier = 4.5 eV, tunnelling mass = 0.40 m_e
decay constant = 6.873 1/nm, eta = 0.02656
rate prefactor = 1.9092e+05 1/s
F = 2 MV/cm: p = -6, yc = 7.273, barrier = 0.6613 eV
  W_p = 4.2641e-10, Condon rate = 8.1409e-05 1/s
  leading = 0.3863, square term = 0.0373
  leading-order rate = 1.1286e-04, full = 1.1590e-04 1/s
F = 5 MV/cm: p = 0, yc = 6.325, barrier = 0.5000 eV
  W_p = 4.8533e-08, Condon rate = 9.2658e-03 1/s
  leading = 0.3359, square term = 0.0282
  leading-order rate = 1.2378e-02, full = 1.2640e-02 1/s
F = 8 MV/cm: p = 6, yc = 5.376, barrier = 0.3612 eV
  W_p = 2.6832e-06, Condon rate = 5.1227e-01 1/s
  leading = 0.2855, square term = 0.0204
  leading-order rate = 6.5855e-01, full = 6.6899e-01 1/s
capture time at 5 MV/cm: Condon 107.92 s, full 79.11 s
rate ratio 8 to 2 MV/cm: Condon 6292.6, full 5772.3
Neglected effects at 5 MV/cm:
rate factor: linear 1.3641, exponential coupling 1.3996
motion at 45 deg: leading 0.2375, perpendicular 0.000439
final frequency x 0.9: leading 0.3183, thermal factor 4.46
V0^2 ratio, 8 to 2 MV/cm = 1.610
leading with field-lowered barrier = 0.3167
leading with field force on charge = 0.3380
leading for tunnelling mass 0.3, 0.5 m_e = 0.2909, 0.3756
permittivity = 3.9, in-plane hole mass = 0.5 m_e
hole density = 1.08e+13 1/cm2, Fermi energy = 0.0516 eV
its change of leading term = -0.0087
rate factor for one more quantum released = 2.052
quantum / classical Condon rate = 1.933
Landau-Zener parameter = 3.14e-10
Condon rate at 300 K = 2.027e-04 1/s
highest field / rough breakdown field = 0.80
Tests (largest errors):
matrix identity 7.5e-15, line weight 1.9e-14
slope 3.1e-15, square 6.7e-16
two equal modes 1.7e-15, two frequencies 5.8e-16
Quanta 1 and 2, S = 6 and 4, released energy 4:
lowest crossing y1 = 1.7496
response at kT = 0.2: 1.3663, at kT = 30: 1.7489
```
